Sine-phase current injection by interfering one- and two-photon absorption

A calculation of two-colour current injection has to decide what to keep from the complex product of one-photon and two-photon matrix elements at each k, written in velocity form with the field factors taken out. In a time-reversal-symmetric crystal, treated with independent electrons and driven by two colours linearly polarized along one direction, the current needs the real part and the carrier number needs the imaginary part. The wrong choice gives zero after the sum over k, or a current with its phase displaced by 90°. The result also fixes the laboratory setting: the current is largest where 2φ_ω − φ_2ω is ±90°.

1. Fields, coupling and scope

Hartree atomic units are used, the electron charge is −1, and

E(t) = e [E_ω exp(−iωt) + E_2ω exp(−2iωt) + c.c.].

The unit vector e is real, so both colours are linearly polarized along one direction. With E_ω = |E_ω| exp(iφ_ω), the ω field is 2|E_ω| cos(ωt − φ_ω), and its peak is twice |E_ω|. The control phase is

Δφ = 2φ_ω − φ_2ω.

A delay t₀ of the whole pulse adds ωt₀ to φ_ω and 2ωt₀ to φ_2ω, which leaves Δφ unchanged. If fields are written as cos(ωt + φ) instead, Δφ changes sign and so does the sine law.

For charge −1 the momentum p becomes p + A, so the Bloch Hamiltonian H(k) becomes H(k + eA), with E = −dA/dt. Since −d/dt acting on A_ω exp(−iωt) gives iωA_ω exp(−iωt),

A_ω = −iE_ω/ω,  A_2ω = −iE_2ω/(2ω).

To second order in A,

H(k + eA) = H + A v + A² w,
v = (e·∂)H,  w = ½(e·∂)²H,

where ∂ is the gradient in k. With a local potential and a complete set of bands, w = ½ and has no element between different bands. In a reduced k·p or tight-binding Hamiltonian w_cv can be finite and must be kept.

The fields are weak, with slow envelopes. The energy 2ω exceeds the gap, ω lies below it, and no state lies at ε_v + ω at a k where ε_c − ε_v = 2ω. Scattering and electron-hole attraction are left out until section 6. The current J is that of the band populations; interband coherence is not included.

2. The two amplitudes

Expand an orbital that starts in filled band v as Σ_n a_n exp(−iε_n t)|n⟩. The vector potential is uniform, so k is conserved. The part of A oscillating as exp(−iωt) gives, to first order,

i da_n/dt = A_ω v_nv exp[i(ε_n − ε_v − ω)t].

Integrated with a slow turn-on, this is

a_n = A_ω v_nv exp[i(ε_n − ε_v − ω)t] / (ε_v + ω − ε_n).

Now insert a_n into the equation for a_c. The second factor A_ω v_cn carries exp[i(ε_c − ε_n − ω)t], so ε_n cancels in the exponent. The term A²w contains A_ω² exp(−2iωt), with the same final time dependence, as does the direct term at 2ω. Together,

i da_c/dt = (M1 + M2) exp[i(ε_c − ε_v − 2ω)t],
M1 = A_2ω v_cv,  M2 = A_ω² S_cv,
S_cv = Σ_n v_cn v_nv/(ε_v + ω − ε_n) + w_cv.

The sum runs over filled bands too. A Slater determinant of independent electrons has one-body averages equal to the sum over its orbitals, and each orbital evolves under H(k + eA) without knowing which other states are filled.

The golden rule gives the rate 2π|M1 + M2|² δ(ε_c − ε_v − 2ω). Its cross term is 4π Re(M1* M2) δ. Since A_2ω* = iE_2ω*/(2ω) and A_ω² = −E_ω²/ω²,

M1* M2 = −i E_ω² E_2ω* T/(2ω³),  T = v_vc S_cv.

With F³ = |E_ω|²|E_2ω|, the field product is F³ exp(iΔφ), and

Re[−i exp(iΔφ)(Re T + i Im T)] = Re T sin Δφ + Im T cos Δφ.

The interference rate at one k is therefore

R_int = (2π/ω³) F³ (Re T sin Δφ + Im T cos Δφ) δ(ε_c − ε_v − 2ω).

So far no symmetry has been used. A single k generally contributes both a sine and a cosine.

3. What time reversal removes

Time reversal is an antiunitary operator Θ with Θ H(k) Θ⁻¹ = H(−k). Differentiating once with respect to k gives Θ v(k) Θ⁻¹ = −v(−k), because the derivative of H(−k) brings a minus sign. A second derivative removes it: Θ w(k) Θ⁻¹ = w(−k). Antiunitarity adds a complex conjugation. Between the partner states Θ|n,k⟩, which lie at −k with the same energies,

v_nm(−k) = −v_nm(k)*,  w_nm(−k) = w_nm(k)*.

S contains either two velocity elements or one w, and its denominators are real, so S_cv(−k) = S_cv(k)*. T has one more velocity element:

T(−k) = −T(k)*.

Thus Re T is odd in k and Im T is even. A pair contributes the current −(v_cc − v_vv), the minus sign being the electron charge, and this velocity difference is odd. Only the product with Re T survives the sum:

dJ/dt = −(2π/ω³) F³ sin Δφ Σ_cv ∫ dᵈk/(2π)ᵈ (v_cc − v_vv) Re T δ(ε_c − ε_v − 2ω).

J is the component along e, and the sum includes spin. The carrier number has no velocity factor, so it keeps the even part:

(dN/dt)_int = (2π/ω³) F³ cos Δφ Σ_cv ∫ dᵈk/(2π)ᵈ Im T δ(ε_c − ε_v − 2ω).

If inversion is also present, v changes sign between inversion partners and w does not, so T(−k) = −T(k). Then Im T is odd as well as even after summing over degenerate partners; it vanishes, and the phase does not control the carrier number.

Each colour alone injects no current here. The quantities |v_cv|² and |S_cv|² are even in k, and multiplying them by the odd velocity difference gives zero. This uses the reality of e: for circular light, time reversal also conjugates the polarization vector, and the argument does not apply.

Spin doublets that stay degenerate at every k need no special treatment. Differentiating ⟨i|H|j⟩ = ε δ_ij gives ⟨i|v|j⟩ = (e·∂ε) δ_ij, because the terms from differentiating the states are ε times the derivative of ⟨i|j⟩, which is zero. Sum T over both members of each doublet. Nearly degenerate bands closer than the pulse bandwidth need their mutual coherence, which this formula omits.

4. The two-band limit and the direction of the current

Keep n = c and n = v, and set w_cv = 0. At resonance ε_c = ε_v + 2ω, so the two denominators are −ω and +ω:

S_cv = −v_cc v_cv/ω + v_cv v_vv/ω = −v_cv u/ω,  u = v_cc − v_vv,
T = −|v_cv|² u/ω.

T is real. With time reversal it is also odd, because |v_cv|² is even and u is odd. The injection rate becomes

dJ/dt = +(2π/ω⁴) F³ sin Δφ Σ ∫ dᵈk/(2π)ᵈ |v_cv|² u² δ(ε_c − ε_v − 2ω).

At Δφ = 90° the two amplitudes partly cancel where u is positive and reinforce where it is negative. The electric current therefore points along +e. If v_cc has the same sign as u, as in bands that mirror each other, more electrons move along −e. Reversing the coordinate axis changes the sign of all field amplitudes, which shifts Δφ by 180°, so the direction in space is unchanged.

5. Two models solved in closed form, and a direct simulation

A polar two-band chain shows both parts of T:

H(q) = Mσ_z + αqσ_x + βq²σ_y = d·σ,
M = 0.08, α = 0.4, β = 0.3 (atomic units).

It has time-reversal symmetry with Θ = σ_z K, K being complex conjugation, and βq² breaks inversion. The bands are ±|d|, so resonance means |d| = ω. Let n = d/ω, a = dd/dq and b = ½ d²d/dq². Writing the band projectors as (1 ± n·σ)/2 and taking the trace of the Pauli matrices gives

v_vc w_cv = a·b − (n·a)(n·b) − i n·(a×b),
|v_cv|² = a·a − (n·a)²,  u = 2 n·a.

Here a = (α, 2βq, 0) and b = (0, β, 0), so a×b = (0, 0, αβ), and

Im T = −αβM/ω.

For ω = 0.1088, resonance lies at q = ±0.1826. There |u| = 0.5573 and Im T = −0.0882. In one dimension the integral over δ gives 1/|u| per root. The factor 2π cancels, and the two roots give

number, cosine coefficient = 2 Im T/(ω³|u|) = −0.1765/(0.001288 × 0.5573) = −246.

For the current the factor u cancels up to its sign. At q > 0, |v_cv|² = 0.09435, so the two-band velocity term is −0.09435 × 0.5573/0.1088 = −0.4833. The w term adds +0.0252, hence Re T = −0.4581 and

current, sine coefficient = −2 Re T/ω³ = 0.9163/0.001288 = 711.

Leaving out w would change this current by 5.5% and would remove the number control entirely.

A magnetic chain shows the law failing. Replace βq² by γq³ with γ = 1. Inversion, represented by σ_z, now holds, but time reversal does not. With b = (0, 3γq, 0), Im T = −3αγqM/ω is odd in q, so a cosine current is allowed. At the root q = 0.1837 it is −0.1621, giving a coefficient 2 × 0.1621/0.001288 = 252. The sine coefficient is 668, so the current maximum moves by arctan(252/668) = 21°. A measured cosine component does not by itself prove magnetic order, since section 6 gives another source of phase offset.

These numbers were tested by integrating the Schrödinger equation for H(k + A(t)) without expanding in the field. The pulses had envelope f = exp(−t²/2τ²), τ = 150, |E_ω| = 10⁻⁴ and |E_2ω| = 2×10⁻⁵. Because M1 follows f and M2 follows f², the integrated interference scales with ∫f³dt. Half the difference between Δφ and Δφ + 180° isolates the interference from the single-colour signals. The polar chain gave a current coefficient of 713 and a number coefficient of −247; the magnetic chain gave 670 (sine) and 251 (cosine).

A third model was a plane-wave crystal with lattice constant 8 bohr, six plane waves, and potential components 0.08 and 0.08i hartree at one and two reciprocal vectors. It has no inversion centre and tests intermediate states outside the two resonant bands. The simulated sine current was 523 against 522 from the formula, and its cosine part was zero to the printed digits. Runs at Δφ = 37° with another φ_ω agreed with the predicted combination within 2% of the amplitude in all three models.

6. A GaAs-like layer at 1550 and 775 nm

The inputs are rough room-temperature values: gap 1.42 eV, spin-orbit splitting 0.34 eV, electron mass 0.067 and heavy-hole mass 0.5 free-electron masses. The isotropic eight-band Hamiltonian uses orbitals s, x, y, z with spin. Its s–p coupling is iPk_j. The quadratic part is k²/2 for s and −k²/(2 × 0.5) for p, so w is not a multiple of the identity. The zone-centre s state couples with weight 2/3 to the light hole and 1/3 to the split-off band. Second-order perturbation theory with E_P = 2P² then gives

1/m_c = 1 + (E_P/3)[2/E_g + 1/(E_g + Δ_so)].

Thus 13.93 = E_P × 0.659 eV⁻¹, and E_P = 21.1 eV. The photon energies are 0.800 and 1.600 eV, which leaves 180 meV above the gap. For each valence doublet the k integral is

∫ d³k/(2π)³ g δ(ε_c − ε_v − 2ω) = k_r²/(8π³ |∂(ε_c − ε_v)/∂k|) ∫ dΩ g,

with k_r = 0.553 nm⁻¹ for heavy and 0.441 nm⁻¹ for light holes.

Take peak fields inside the crystal of 0.5 MV/cm at ω and 0.02 MV/cm at 2ω. The one-photon and two-photon rates at the pulse peak are 7.00×10¹³ and 5.71×10¹³ cm⁻³fs⁻¹. At Δφ = 90° the current injection rate is 1004 A/(cm² fs). For field envelopes f = exp(−2 ln2 t²/T²), T = 100 fs,

∫f²dt = 106.4 fs,  ∫f³dt = 86.9 fs,  ∫f⁴dt = 75.3 fs.

The carrier density is then

N = 7.00×10¹³ × 106.4 + 5.71×10¹³ × 75.3 = 1.17×10¹⁶ cm⁻³,

and without scattering the current density is

J = 1004 × 86.9 = 87 kA/cm².

These are golden-rule values; the finite bandwidth and field strength of such pulses lower J and N by 1 to 2%. At Δφ = 30° the current is half as large. Dividing by eN gives a mean pair velocity of 4.6×10⁷ cm/s.

With the ω field held fixed, the velocity at the pulse peak varies as E_2ω/(aE_2ω² + b), where aE_2ω² and b are the one- and two-photon rates. Its derivative vanishes when the rates are equal. The balancing 2ω field is 0.02 × √(5.71/7.00) = 0.018 MV/cm, and the velocity there is 5.0×10⁷ cm/s. The current itself keeps growing linearly with E_2ω in this weak-field theory, so equal peak rates optimize the velocity at the pulse peak, not the current. Over the whole pulse, the best mean velocity requires equal numbers of carriers from the two processes, which lowers the 2ω field to 0.018 × √(75.3/106.4) = 0.015 MV/cm.

Electron-hole attraction changes the phase. In a simple parabolic-band picture the one-photon path ends in an s wave and the two-photon path in a p wave. Their Coulomb phases differ by

arg Γ(2 − iγ) − arg Γ(1 − iγ) = arg(1 − iγ) = −arctan γ,
γ = √(exciton Rydberg/excess energy) = √(4.83/179.8) = 0.164,

because Γ(z + 1) = zΓ(z). This γ uses the parabolic heavy-hole reduced mass; the band slopes of the eight-band model give 10.6° for heavy and 8.6° for light holes, and light holes carry more than half of the current. The zero of the current is displaced by roughly 9 to 10°, so the pure sine law belongs to independent electrons. The same γ gives a Coulomb enhancement 2πγ/[1 − exp(−2πγ)] = 1.6 of the one-photon absorption, so the magnitudes need correction as well as the phase.

The real material can be set beside these numbers in rough terms. The model absorption coefficients, 9.1×10³ cm⁻¹ and 11 cm/GW, have the order of magnitude expected for GaAs, about 10⁴ cm⁻¹ and 10 cm/GW. The ω intensity, 1.1 GW/cm² inside the crystal, calls for short pulses. GaAs lacks inversion symmetry, whereas this Hamiltonian has it, so the example cannot predict phase control of its carrier number. In a thick layer the assumption of a uniform Δφ fails. With the rough indices 3.4 and 3.7, Δφ changes with depth at the rate 2π × 0.3/0.775 = 2.43 µm⁻¹, while the 2ω field decays at 0.457 µm⁻¹. For a thick layer without reflections or loss at ω, the depth-integrated current at its best phase is reduced to a fraction 0.457/√(0.457² + 2.43²) = 0.18 of its value for equal indices. A layer much thinner than the 1.3 µm over which Δφ turns by 180° avoids most of this loss.

Momentum relaxation is another large correction. An assumed relaxation time of 100 fs leaves a peak current of 0.56 times the unscattered value, or 49 kA/cm². Charge that piles up at the edges of the excited region creates a restoring field. A quarter of the bulk plasma period is 224 fs, but in a thin layer excited over a much wider spot the restoring field is weaker and acts more slowly. Both effects act on carriers already injected, even while the pulse is still present, and belong in a transport equation with dJ/dt as its source.

The value E_P = 21.1 eV follows from leaving out remote bands; values near 26 to 29 eV are usually quoted for GaAs. If the quadratic terms are adjusted so that the electron, heavy-hole and light-hole masses stay fixed, E_P = 25.7 or 28.8 eV raises the injection rate by 20% or 33% and the one-photon rate by about 25% or 40%. The absolute currents and densities above carry an uncertainty of that size. The remaining estimates are smaller. Changing the mass in the p-orbital term to 0.35 or 0.8, with the electron mass and fields fixed, sets the heavy-hole mass to that value, moves the light-hole mass from 0.084 to 0.078 or 0.090, and changes the injection rate by about −2% or +2%; this measures sensitivity to the mass, not the full effect of warped bands. Placing all carriers in a single energy shell as wide as the pulse bandwidth gives an electron filling of about 1.4%. This is only an order of magnitude, because heavy- and light-hole transitions fill separate shells and the filling varies with direction; at Δφ = 90° it reaches about 3% where the two amplitudes reinforce. The Keldysh parameter, taken as ω√(2μE_g)/F with reduced mass μ and peak ω field F, is 24, and the ponderomotive energy is 1.3 meV. Both support the weak-field expansion. The 18 meV bandwidth is a tenth of the excess energy. Closer to the gap both the bandwidth and γ matter more, and the rule should then be replaced by a pulse calculation with the Coulomb interaction.

The numerical output below gives the main results with more digits.

Values computed for the example and the checks

```
1D models: rate coefficients per |E1|^2|E2|, atomic units
crystal: gap 0.1614, omega 0.1098 hartree
  current sin: simulated 523.25, rule 522.42
  current cos: simulated 0.00, rule 0.00
  number cos: simulated 97.76, rule 97.31
polar: gap 0.1600, omega 0.1088 hartree
  current sin: simulated 712.64, rule 711.45
  current cos: simulated 0.00, rule -0.00
  number cos: simulated -246.81, rule -245.85
magnetic: gap 0.1600, omega 0.1088 hartree
  current sin: simulated 669.80, rule 668.14
  current cos: simulated 251.27, rule 251.70
  number cos: simulated -0.00, rule 0.00
GaAs-like example, rough inputs
gap 1.42 eV, spin-orbit 0.34 eV, masses 0.067, 0.5 m_e
wavelengths 1550, 775 nm; photon 0.7999 eV
momentum energy from electron mass: 21.13 eV
resonant k, heavy and light hole: 0.553, 0.441 1/nm
peak fields 2|E1|, 2|E2|: 0.5, 0.02 MV/cm
intensities: 1128.1, 1.964 MW/cm2 (indices 3.4, 3.7)
one-photon absorption: 9138 1/cm
two-photon absorption: 11.49 cm/GW
one-, two-photon rates at peak: 7.003e+13, 5.705e+13 1/(cm3 fs)
current injection at peak, Delta 90 deg: 1003.62 A/(cm2 fs)
balancing 775 nm peak field: 0.0181 MV/cm
pulse FWHM 100 fs: carrier density 1.175e+16 1/cm3
current after pulse, 90 deg: 87.23 kA/cm2
current after pulse, 30 deg: 43.61 kA/cm2
mean velocity per pair: 4.634e+07 cm/s
best mean velocity at balance: 4.955e+07 cm/s
Neglected effects
excess energy 179.8 meV, exciton Rydberg 4.83 meV
Coulomb phase offset, size: 9.3 deg
Coulomb enhancement of one-photon absorption: 1.60
current ratio for hole mass 0.35, 0.8 m_e: 0.980, 1.018
peak current kept at 100 fs relaxation: 0.563
quarter plasma period (permittivity 12.9): 224 fs
filling of resonant electron states: 0.0137
Keldysh parameter 23.7, ponderomotive energy 1.26 meV
pulse bandwidth: 18.2 meV
```
